\section{Spin-free normal ordering for a closed-shell vacuum}

Normal ordering relative to a closed-shell determinant splits the electronic Hamiltonian into a number, a one-body part and a two-body part. The number is the energy of the determinant, and the one-body coefficients are the Fock matrix. This page derives both in terms of spatial orbitals.

\subsection{Premises and conventions}

The spatial orbitals $\varphi_p$ are orthonormal, finite in number and shared by both spins. The determinant $|\Phi\rangle$ is normalised and has every occupied orbital filled twice. It need not be a Hartree--Fock solution. Indices $i,j$ denote occupied orbitals, $a,b$ virtual ones, and $p,q,r,s$ any orbital. The occupation number $n_p$ is 1 for occupied and 0 for virtual orbitals. Spins are $\sigma,\tau$.

The operators $c^\dagger_{p\sigma}$ and $c_{p\sigma}$ create and annihilate an electron, with
\begin{equation}
c_{p\sigma}c^\dagger_{q\tau}+c^\dagger_{q\tau}c_{p\sigma}=\delta_{pq}\delta_{\sigma\tau},
\label{eq:anti}
\end{equation}
while two creators anticommute, as do two annihilators. The spin-summed operators are
\begin{equation}
E_{pq}=\sum_\sigma c^\dagger_{p\sigma}c_{q\sigma},\qquad
e_{pq,rs}=\sum_{\sigma\tau}c^\dagger_{p\sigma}c^\dagger_{r\tau}c_{s\tau}c_{q\sigma}.
\label{eq:defs}
\end{equation}
The Hamiltonian is free of spin operators. With the constant nuclear repulsion left out, it reads
\begin{equation}
H=\sum_{pq}h_{pq}E_{pq}+\frac12\sum_{pqrs}(pq|rs)\,e_{pq,rs}.
\label{eq:H}
\end{equation}
Here $h_{pq}$ contains kinetic energy and nuclear attraction. The repulsion integral $(pq|rs)$ has $\varphi_p^*\varphi_q$ for electron 1 and $\varphi_r^*\varphi_s$ for electron 2, so exchanging the electron labels gives $(pq|rs)=(rs|pq)$.

\subsection{Algebra of the spin-summed operators}

Apply \eqref{eq:anti} to the two middle operators of a product:
\begin{equation}
\begin{aligned}
E_{pq}E_{rs}
&=\sum_{\sigma\tau}c^\dagger_{p\sigma}\left(\delta_{qr}\delta_{\sigma\tau}-c^\dagger_{r\tau}c_{q\sigma}\right)c_{s\tau}\\
&=\delta_{qr}E_{ps}+e_{pq,rs}.
\end{aligned}
\label{eq:prod}
\end{equation}
The last step uses $c_{q\sigma}c_{s\tau}=-c_{s\tau}c_{q\sigma}$. Exchanging both the creators and the annihilators in \eqref{eq:defs} gives two minus signs, so $e_{pq,rs}=e_{rs,pq}$. Subtracting the product in the opposite order therefore cancels the two-body operators:
\begin{equation}
[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}.
\label{eq:comm}
\end{equation}

The operator $E_{bj}$ moves an electron from $j$ to $b$, and $E_{ia}$ moves one from $a$ to $i$. Since $a$ is empty in $\Phi$, $E_{ia}|\Phi\rangle=0$. The product can then be replaced by its commutator:
\begin{equation}
\begin{aligned}
\langle\Phi|E_{ia}E_{bj}|\Phi\rangle
&=\langle\Phi|[E_{ia},E_{bj}]|\Phi\rangle\\
&=\delta_{ab}\langle\Phi|E_{ij}|\Phi\rangle-\delta_{ij}\langle\Phi|E_{ba}|\Phi\rangle\\
&=2\delta_{ab}\delta_{ij}.
\end{aligned}
\label{eq:overlap}
\end{equation}
The first expectation value is $2\delta_{ij}$, one unit per spin. The second vanishes because $a$ is empty.

\subsection{Normal order and contractions}

Both $c_{a\sigma}$ and $c^\dagger_{i\sigma}$ give zero on $|\Phi\rangle$: the first finds no electron, and the second finds its spin orbital filled. They are the annihilators of this vacuum. Their adjoints, $c^\dagger_{a\sigma}$ and $c_{i\sigma}$, are its creators. Normal order $\{\cdots\}$ moves all vacuum annihilators to the right of all vacuum creators and multiplies by the sign of the permutation. Hence $\langle\Phi|\{\cdots\}|\Phi\rangle=0$ for every nonempty string.

The contraction of two operators $X,Y$ is $XY-\{XY\}$. It is a number, equal to $\langle\Phi|XY|\Phi\rangle$, with the nonzero cases
\begin{equation}
\begin{aligned}
\langle\Phi|c^\dagger_{p\sigma}c_{q\tau}|\Phi\rangle&=n_p\delta_{pq}\delta_{\sigma\tau},\\
\langle\Phi|c_{p\sigma}c^\dagger_{q\tau}|\Phi\rangle&=(1-n_p)\delta_{pq}\delta_{\sigma\tau}.
\end{aligned}
\label{eq:contr}
\end{equation}
Wick's theorem applies because all anticommutators are numbers. It states that a product equals its normal-ordered form plus the sum of all normal-ordered forms with one or more contractions, each with the sign needed to bring contracted partners together.

For one pair this gives, after the spin sum,
\begin{equation}
E_{pq}=\{E_{pq}\}+2n_p\delta_{pq}.
\label{eq:one}
\end{equation}

For $e_{pq,rs}$, the string is $c^\dagger_{p\sigma}c^\dagger_{r\tau}c_{s\tau}c_{q\sigma}$. Its single contractions are as follows.
\begin{itemize}
\item $c^\dagger_{p\sigma}$ with $c_{q\sigma}$: $c_{q\sigma}$ passes two operators, so the sign is plus. The sum over $\sigma$ is free and gives 2.
\item $c^\dagger_{r\tau}$ with $c_{s\tau}$: the partners are adjacent, so the sign is plus. The sum over $\tau$ gives 2.
\item $c^\dagger_{p\sigma}$ with $c_{s\tau}$: one operator is passed, so the sign is minus. The condition $\sigma=\tau$ leaves one spin sum, which belongs to $\{E_{rq}\}$.
\item $c^\dagger_{r\tau}$ with $c_{q\sigma}$: again the sign is minus and $\sigma=\tau$. The remaining operator is $\{E_{ps}\}$.
\end{itemize}
There are two double contractions. The direct pairing has two free spin sums and gives 4. The exchange pairing has one and gives $-2$. Altogether
\begin{equation}
\begin{aligned}
e_{pq,rs}={}&\{e_{pq,rs}\}
+2n_p\delta_{pq}\{E_{rs}\}+2n_r\delta_{rs}\{E_{pq}\}\\
&-n_p\delta_{ps}\{E_{rq}\}-n_r\delta_{rq}\{E_{ps}\}\\
&+4n_pn_r\delta_{pq}\delta_{rs}-2n_pn_r\delta_{ps}\delta_{rq}.
\end{aligned}
\label{eq:two}
\end{equation}
Every spin label has been summed, so \eqref{eq:one} and \eqref{eq:two} can be used with spatial indices alone.

\subsection{The normal-ordered Hamiltonian}

Insert \eqref{eq:one} and \eqref{eq:two} into \eqref{eq:H} and collect terms by operator rank.

\paragraph{One-body part.} The two direct terms are equal by $(pq|rs)=(rs|pq)$. With the prefactor $\frac12$ they give $\sum_{pq}\sum_i2(pq|ii)\{E_{pq}\}$. The exchange terms give
\begin{equation}
-\frac12\sum_i\left[\sum_{rq}(iq|ri)\{E_{rq}\}+\sum_{ps}(pi|is)\{E_{ps}\}\right]
=-\sum_{pq}\sum_i(pi|iq)\{E_{pq}\},
\end{equation}
because $(iq|ri)=(ri|iq)$ and the summation indices can be renamed. Adding $h_{pq}$ yields the Fock matrix
\begin{equation}
f_{pq}=h_{pq}+\sum_i\left[2(pq|ii)-(pi|iq)\right].
\label{eq:fock}
\end{equation}

\paragraph{Scalar part.} The fully contracted terms are
\begin{equation}
\begin{aligned}
E_{\mathrm{ref}}
&=2\sum_ih_{ii}+\frac12\sum_{ij}\left[4(ii|jj)-2(ij|ji)\right]\\
&=\sum_i\left\{2h_{ii}+\sum_j\left[2(ii|jj)-(ij|ji)\right]\right\}\\
&=\sum_i(h_{ii}+f_{ii}).
\end{aligned}
\label{eq:eref}
\end{equation}
The last line uses \eqref{eq:fock} with $p=q=i$. The complete result is
\begin{equation}
H=E_{\mathrm{ref}}+\sum_{pq}f_{pq}\{E_{pq}\}+\frac12\sum_{pqrs}(pq|rs)\{e_{pq,rs}\}.
\label{eq:HN}
\end{equation}
Since normal-ordered strings have zero expectation value, $\langle\Phi|H|\Phi\rangle=E_{\mathrm{ref}}$.

\subsection{Two matrix elements that read off the Fock matrix}

In a product of normal-ordered strings, contractions connect different strings, because contractions inside one string vanish. An expectation value requires every operator to be contracted.

First, project $H|\Phi\rangle$ on a single excitation. The scalar in \eqref{eq:HN} drops out because $\langle\Phi|E_{ia}|\Phi\rangle=0$. The four operators of $\{e_{pq,rs}\}$ cannot all pair with the two of $E_{ia}$. In the one-body part, $\{E_{pq}\}|\Phi\rangle$ is nonzero when $p$ is virtual and $q$ occupied, and \eqref{eq:overlap} then gives
\begin{equation}
\langle\Phi|E_{ia}H|\Phi\rangle=2f_{ai}.
\end{equation}
The coupling to single excitations thus vanishes exactly when the virtual--occupied block of $f$ is zero.

Second, add one electron to virtual orbital $b$. The scalar contributes $E_{\mathrm{ref}}$. The one-body string contracts with the outer operators for $p=q=b$ and equal spin, with a plus sign. The two-body string again has too many operators. Therefore
\begin{equation}
\langle\Phi|c_{b\sigma}Hc^\dagger_{b\sigma}|\Phi\rangle=E_{\mathrm{ref}}+f_{bb}.
\end{equation}

\subsection{Numerical illustration: the orbital space of water in STO-3G}

Take one H$_2$O molecule of the process gas in a wet oxidation of silicon. In the STO-3G basis, oxygen contributes one 1s, one 2s and three 2p functions, and each hydrogen contributes one 1s function. These seven functions give seven orbitals. Ten electrons fill five of them, leaving two virtual.

The integrals below are assumed, so the energies belong to a model with this orbital space and not to the real molecule. Orbital 1 is a core orbital $c$, and the other four occupied orbitals $v$ are equivalent. Write $J_{ij}=(ii|jj)$ and $K_{ij}=(ij|ji)$, and let $v'$ be a valence orbital different from $v$. The assumed values are:
\begin{itemize}
\item one-electron elements: $h_{cc}$ = −900 eV and $h_{vv}$ = −205 eV;
\item repulsion within one orbital: $J_{cc}$ = 130 eV and $J_{vv}$ = 22 eV;
\item core--valence: $J_{cv}$ = 30 eV and $K_{cv}$ = 0.5 eV;
\item valence--valence: $J_{vv'}$ = 19 eV and $K_{vv'}$ = 2.5 eV.
\end{itemize}

For $i=j$ the bracket in \eqref{eq:fock} is $2J_{ii}-J_{ii}=J_{ii}$. The diagonal Fock elements are therefore
\begin{equation}
\begin{aligned}
f_{cc}&=h_{cc}+J_{cc}+4(2J_{cv}-K_{cv}),\\
f_{vv}&=h_{vv}+J_{vv}+(2J_{cv}-K_{cv})+3(2J_{vv'}-K_{vv'}).
\end{aligned}
\end{equation}
They equal -532.0 eV and -17.0 eV. Equation \eqref{eq:eref} becomes
\begin{equation}
E_{\mathrm{ref}}=h_{cc}+f_{cc}+4(h_{vv}+f_{vv}),
\end{equation}
which is -2320.0 eV, without nuclear repulsion.

Counting electron pairs checks this value. Two electrons in one orbital contribute $J_{ii}$. Between two different filled orbitals there are four electron pairs, two of them with parallel spin, which contribute $4J_{ij}-2K_{ij}$. There are four core--valence and six valence--valence orbital pairs, so the repulsion energy is
\begin{equation}
V=J_{cc}+4J_{vv}+4(4J_{cv}-2K_{cv})+6(4J_{vv'}-2K_{vv'}),
\end{equation}
or 1120.0 eV. Adding the one-electron energy $2h_{cc}+8h_{vv}$, which is -3440.0 eV, gives -2320.0 eV, in agreement with $E_{\mathrm{ref}}$.